# Weibull Slope of a Two-Layer Gate Stack from Column Percolation: verification in Python

```python
"""
Column percolation of a two-layer gate stack.
Result under test: with x_i = (t/tau_i)**alpha_i defects per cell (Poisson),
  F = 1 - (1-p)**N,  p = (1-exp(-x1))**n1 * (1-exp(-x2))**n2,
and the local Weibull slope d ln(-ln(1-F)) / d ln t equals
  H(p) * [n1*alpha1*g(x1) + n2*alpha2*g(x2)],
  g(x) = x/(exp(x)-1),  H(p) = p/(-(1-p)*ln(1-p)).
It falls from n1*alpha1 + n2*alpha2 to n1*alpha1 when layer 2 (high-k)
saturates while layer 1 (interfacial oxide) is still nearly empty.
N: number of columns; n_i: cells per column in layer i; t, tau_i: seconds.
"""
from collections import namedtuple
import numpy as np
import mpmath as mp
from scipy.optimize import brentq
from scipy.constants import e as q_e, epsilon_0, N_A

Stack = namedtuple("Stack", "N n1 n2 a1 a2 tau1 tau2")
rng = np.random.default_rng(12345)
mp.mp.dps = 60


def occupancy(x):
    return -np.expm1(-x)


def g(x):
    return x / np.expm1(x)


def means(t, s):
    return (t / s.tau1) ** s.a1, (t / s.tau2) ** s.a2


def column_probability(t, s):
    x1, x2 = means(t, s)
    return occupancy(x1) ** s.n1 * occupancy(x2) ** s.n2


def weibit(t, s):
    return np.log(-s.N * np.log1p(-column_probability(t, s)))


def slope(t, s):
    x1, x2 = means(t, s)
    p = column_probability(t, s)
    H = p / (-(1 - p) * np.log1p(-p))
    return H * (s.n1 * s.a1 * g(x1) + s.n2 * s.a2 * g(x2))


def life(F, s):
    target = np.log(-np.log1p(-F))
    return np.exp(brentq(lambda u: weibit(np.exp(u), s) - target,
                         np.log(1e-8), np.log(1e8), xtol=1e-12))


def slope_from_definition(t, s):
    """High-precision numerical derivative of the Weibull plot of F."""
    def W(u):
        time = mp.e ** u
        c1 = 1 - mp.exp(-(time / s.tau1) ** mp.mpf(s.a1))
        c2 = 1 - mp.exp(-(time / s.tau2) ** mp.mpf(s.a2))
        F = 1 - (1 - c1 ** s.n1 * c2 ** s.n2) ** s.N
        return mp.log(-mp.log(1 - F))
    return float(mp.diff(W, mp.log(mp.mpf(t))))


# --- Test: random scattering of defects through many small devices ---
small = Stack(100, 2, 2, 0.5, 0.6, 1000.0, 1.0)


def full_layer_columns(mean, devices, columns, cells_per_column):
    cells = devices * columns * cells_per_column
    occupied = np.zeros(cells, dtype=bool)
    occupied[rng.integers(0, cells, rng.poisson(mean * cells))] = True
    return occupied.reshape(devices, columns, cells_per_column).all(axis=2)


mc_weibit = {}
for t, devices in ((0.3, 40000), (1.0, 40000), (10.0, 5000), (30.0, 5000)):
    x1, x2 = means(t, small)
    failed = (full_layer_columns(x1, devices, small.N, small.n1)
              & full_layer_columns(x2, devices, small.N, small.n2)).any(axis=1)
    F_mc = failed.mean()
    F_th = 1 - (1 - column_probability(t, small)) ** small.N
    # 4.5 standard errors of the counted fraction
    assert abs(F_mc - F_th) < 4.5 * np.sqrt(F_th * (1 - F_th) / devices)
    mc_weibit[t] = np.log(-np.log1p(-F_mc))
mc_early = (mc_weibit[1.0] - mc_weibit[0.3]) / np.log(1.0 / 0.3)
mc_late = (mc_weibit[30.0] - mc_weibit[10.0]) / np.log(3.0)
th_early = (weibit(1.0, small) - weibit(0.3, small)) / np.log(1.0 / 0.3)
th_late = (weibit(30.0, small) - weibit(10.0, small)) / np.log(3.0)
# tolerances follow from the counting noise of the rare early failures
assert abs(mc_early - th_early) < 0.35 and abs(mc_late - th_late) < 0.15
assert mc_early - mc_late > 0.4

# --- Example parameters ---
cell = 1.0e-9
d1, d2 = 2.0e-9, 2.0e-9
area_um2 = 1.0
ex = Stack(round(area_um2 * 1e-12 / cell**2), round(d1 / cell),
           round(d2 / cell), 0.5, 0.6, 1.0e9, 100.0)
steep = ex.n1 * ex.a1 + ex.n2 * ex.a2
shallow = ex.n1 * ex.a1

# --- Test: slope formula, bounds on H, both plateaus, reversed case ---
cases = [(ex, 3.0), (ex, 100.0), (ex, 2000.0), (small, 0.5), (small, 50.0),
         (Stack(7, 1, 3, 0.4, 0.9, 5.0, 2.0), 4.0),
         (Stack(3, 3, 1, 0.8, 0.3, 2.0, 9.0), 1.0)]
for s, t in cases:
    numeric = slope_from_definition(t, s)
    assert abs(numeric - slope(t, s)) < 1e-8
    x1, x2 = means(t, s)
    H_numeric = numeric / (s.n1 * s.a1 * g(x1) + s.n2 * s.a2 * g(x2))
    assert 1 - 1e-9 <= H_numeric <= 1 / (1 - column_probability(t, s)) + 1e-9
assert abs(slope_from_definition(1e-4, ex) - steep) < 1e-3
assert abs(slope_from_definition(1e4, ex) - shallow) < 5e-3
swapped = ex._replace(tau1=ex.tau2, tau2=ex.tau1)
assert abs(slope_from_definition(1e4, swapped) - ex.n2 * ex.a2) < 1e-2

# --- Test: g decreases and the Weibull plot is concave in ln t ---
assert np.all(np.diff(g(np.logspace(-4, 2, 400))) < 0)
assert np.all(np.diff(weibit(np.logspace(-2, 4, 200), ex), 2) < 0)

# --- Test: asymptotes drawn from the curve itself cross at tau2 ---
far = ex._replace(tau1=1e15)
early_t = far.tau2 * np.array([1e-8, 1e-7])
late_t = far.tau2 * np.array([200.0, 400.0])
line_e = np.polyfit(np.log(early_t), weibit(early_t, far), 1)
line_l = np.polyfit(np.log(late_t), weibit(late_t, far), 1)
ln_cross = (line_l[1] - line_e[1]) / (line_e[0] - line_l[0])
assert abs(ln_cross - np.log(far.tau2)) < 3e-3
W_cross = np.polyval(line_l, ln_cross)
gap = ex.n2 * np.log(1 - np.exp(-1))
assert abs(W_cross - np.log(far.N) - shallow * np.log(far.tau2 / far.tau1)) < 5e-3
assert abs(weibit(far.tau2, far) - W_cross - gap) < 5e-3

# --- Test: area law at fixed failure fraction ---
F63 = 1 - np.exp(-1)
for N in (10**5, 10**7, 10**9):
    lo, mid, hi = (life(F63, ex._replace(N=N * f)) for f in (0.99, 1.0, 1.01))
    exponent = np.log(hi / lo) / np.log(1.01 / 0.99)
    assert abs(exponent + 1 / slope(mid, ex)) < 1e-4

# --- Example results ---
t63 = life(F63, ex)
F_low = 1e-4
t_low = life(F_low, ex)
t_line = t63 * (-np.log1p(-F_low)) ** (1 / slope(t63, ex))
assert t_line < t_low
N_crit = (ex.tau1 / ex.tau2) ** shallow
W_bend = np.log(ex.N / N_crit)
x_90 = brentq(lambda x: g(x) - 0.9, 1e-6, 20)
x_50 = brentq(lambda x: g(x) - 0.5, 1e-6, 20)
x_10 = brentq(lambda x: g(x) - 0.1, 1e-6, 20)
width = np.log10(x_10 / x_90) / ex.a2
x1_63, x2_63 = means(t63, ex)
per_cm3 = 1 / (cell * 100) ** 3

# --- Neglected effect: filled high-k cells lose part of their voltage ---
# The loss is averaged over the whole layer and high-k defect generation is
# held fixed; the slopes found here depend on both assumptions.
V_ox, k1, k2 = 2.9, 3.9, 20.0
gamma = 2.5e-8          # m/V, i.e. 2.5 cm/MV, rough field acceleration
E_start = V_ox / (d1 + d2 * k1 / k2)
E_end = V_ox / d1
times = np.logspace(-6, 5, 8001)


def load_transfer(lost_share):
    lam2 = occupancy((times / ex.tau2) ** ex.a2)
    field = V_ox / (d1 + (1 - lost_share * lam2) * d2 * k1 / k2)
    rate = np.exp(gamma * (field - E_start))
    steps = 0.5 * (rate[1:] + rate[:-1]) * np.diff(times)
    aged = times[0] * rate[0] + np.concatenate(([0.0], np.cumsum(steps)))
    p = occupancy((aged / ex.tau1) ** ex.a1) ** ex.n1 * lam2 ** ex.n2
    W = np.log(-ex.N * np.log1p(-p))
    local = np.gradient(W, np.log(times))
    ln_t = np.interp(0.0, W, np.log(times))
    at = lambda u: np.interp(u, np.log(times), local)
    return np.exp(ln_t), at(ln_t), local.max(), at(np.log(1e4))


none, tenth, full = (load_transfer(f) for f in (0.0, 0.1, 1.0))
assert abs(none[0] / t63 - 1) < 1e-3 and abs(none[1] - slope(t63, ex)) < 1e-3
assert full[1] > steep                     # found with layer-averaged loss and fixed high-k generation
assert abs(full[3] - shallow) < 0.1        # late plateau kept under the same assumptions

# --- Neglected effect: diagonal links (two high-k cell layers) ---
assert ex.n1 == 2 and ex.n2 == 2
sizes, reach = [], []
for mask in range(512):
    chosen = [divmod(b, 3) for b in range(9) if mask >> b & 1]
    union = {(i + di, j + dj) for i, j in chosen
             for di in range(3) for dj in range(3)}
    sizes.append(len(chosen))
    reach.append(len(union))
sizes, reach = np.array(sizes), np.array(reach)


def connection(lam):
    """Chance that a given interfacial chain is linked to the gate."""
    weight = lam ** sizes * (1 - lam) ** (9 - sizes)
    return np.sum(weight * -np.expm1(reach * np.log1p(-lam)))


trials, lam_test = 100000, 0.1
lower = rng.random((trials, 3, 3)) < lam_test
upper = rng.random((trials, 5, 5)) < lam_test
linked = np.zeros(trials, dtype=bool)
for i in range(3):
    for j in range(3):
        linked |= lower[:, i, j] & upper[:, i:i + 3, j:j + 3].any(axis=(1, 2))
P_test = connection(lam_test)
assert abs(linked.mean() - P_test) < 4.5 * np.sqrt(P_test * (1 - P_test) / trials)


def diagonal_weibit(u):
    x1, x2 = means(np.exp(u), ex)
    return np.log(ex.N * 9 * occupancy(x1) ** 2 * connection(occupancy(x2)))


def diagonal_point(F):
    target = np.log(-np.log1p(-F))
    u = brentq(lambda v: diagonal_weibit(v) - target, np.log(1e-6), np.log(1e4))
    return np.exp(u), (diagonal_weibit(u + 1e-4) - diagonal_weibit(u - 1e-4)) / 2e-4


def connection_slope(x):
    h = 1e-4
    up, dn = (connection(occupancy(x * np.exp(k))) for k in (h, -h))
    return np.log(up / dn) / (2 * h)


diag63, diag_low = diagonal_point(F63), diagonal_point(F_low)
x_50_diag = brentq(lambda x: connection_slope(x) - ex.n2 / 2, 1e-4, 2.0)
assert diag63[1] < diag_low[1] and x_50_diag < x_50

# --- Neglected effects: as-grown defects, charged defects, density ---
grown_cm3 = 1e19
x_grown = grown_cm3 / per_cm3
x1_low, x2_low = means(t_low, ex)
x_sum = x2_low + x_grown
slope_grown = (shallow * g(x1_low)
               + ex.n2 * ex.a2 * g(x_sum) * x2_low / x_sum)
sheet = 0.01 * q_e * x2_63 / cell**3 * d2
dE_charge = sheet * (d2 / 2) / (k2 * epsilon_0) / (d1 + d2 * k1 / k2)
hfo2_density, hfo2_molar = 9.7, 210.5      # g/cm3 (rough), g/mol
units_cm3 = hfo2_density / hfo2_molar * N_A

MV = 1e-8
print(f"Random-scatter slope, early / late: {mc_early:.2f} / {mc_late:.2f}")
print(f"Formula slope, same intervals: {th_early:.2f} / {th_late:.2f}")
print(f"SiO2, HfO2 thickness, cell side: {d1*1e9:.1f}, {d2*1e9:.1f}, {cell*1e9:.1f} nm")
print(f"Cells per column n1, n2: {ex.n1}, {ex.n2}")
print(f"Exponents alpha1, alpha2: {ex.a1}, {ex.a2}")
print(f"Times tau1, tau2: {ex.tau1:.1e}, {ex.tau2:.1e} s")
print(f"Area: {area_um2:.1f} um2; columns N: {ex.N:.1e}")
print(f"Plateau slopes, early / late: {steep:.2f} / {shallow:.2f}")
print(f"63.2 % life: {t63:.1f} s; local slope: {slope(t63, ex):.3f}")
print(f"Defects per cell there, x1, x2: {x1_63:.3e}, {x2_63:.3f}")
print(f"Cell occupancy there, 1, 2: {occupancy(x1_63):.3e}, {occupancy(x2_63):.4f}")
print(f"Column probability there: {column_probability(t63, ex):.3e}")
print(f"0.01 % life: {t_low:.3f} s; local slope: {slope(t_low, ex):.3f}")
print(f"Defects per cell there, x1, x2: {x1_low:.3e}, {x2_low:.4f}")
print(f"0.01 % life from tangent at 63.2 %: {t_line:.3f} s")
print(f"True over tangent 0.01 % life: {t_low/t_line:.1f}")
print(f"Critical columns: {N_crit:.2e}; area: {N_crit*cell**2*1e12:.1f} um2")
print(f"Asymptote crossing: t = {ex.tau2:.0f} s, weibit {W_bend:.3f}")
print(f"Failure fraction at that weibit: {100*-np.expm1(-np.exp(W_bend)):.2f} %")
print(f"Curve minus crossing at tau2: {gap:.3f}; curve weibit: {weibit(ex.tau2, ex):.3f}")
print(f"x where g = 0.9, 0.5, 0.1: {x_90:.3f}, {x_50:.3f}, {x_10:.3f}")
print(f"Width of bend (g from 0.9 to 0.1): {width:.2f} decades of time")
for area in (0.01, 1.0, 10.0, 100.0, 1e4):
    s = ex._replace(N=area * 1e-12 / cell**2)
    ta = life(F63, s)
    print(f"Area {area:g} um2: 63.2 % life {ta:.4g} s, slope {slope(ta, s):.3f}")
print(f"Bend weibit shift if tau1/tau2 grows tenfold: {-shallow*np.log(10):.3f}")
print(f"Oxide voltage: {V_ox:.1f} V; permittivities: {k1}, {k2}")
print(f"SiO2 field, high-k intact / shorted: {E_start*MV:.2f} / {E_end*MV:.2f} MV/cm")
print(f"Field acceleration (rough): {gamma/MV:.1f} cm/MV")
print(f"Rate gain at full shorting: {np.exp(gamma*(E_end-E_start)):.0f}")
for name, r in (("10 %", tenth), ("100 %", full)):
    print(f"Layer-averaged voltage loss {name}: 63.2 % life {r[0]:.1f} s, slope {r[1]:.3f}")
    print(f"  largest slope {r[2]:.3f}; slope at 1e4 s {r[3]:.3f}")
print(f"Diagonal links: 63.2 % life {diag63[0]:.1f} s, slope {diag63[1]:.3f}")
print(f"Diagonal links: 0.01 % life {diag_low[0]:.3f} s, slope {diag_low[1]:.3f}")
print(f"HfO2 defects halving high-k slope, columns: {x_50*per_cm3:.2e} cm^-3")
print(f"Same with diagonal links: {x_50_diag*per_cm3:.2e} cm^-3")
print(f"As-grown HfO2 defects (rough): {grown_cm3:.1e} cm^-3")
print(f"Slope at the 0.01 % life with them: {slope_grown:.3f}")
print(f"SiO2 field shift at characteristic life, 1 % of HfO2 defects charged: {dE_charge*MV:.3f} MV/cm")
print(f"HfO2 defect density at 63.2 % life: {x2_63*per_cm3:.2e} cm^-3")
print(f"HfO2 formula units (rough): {units_cm3:.2e} cm^-3")
print(f"Defects per formula unit: {100*x2_63*per_cm3/units_cm3:.1f} %")
print("all assertions hold")
```

Printed output:

```
Random-scatter slope, early / late: 1.79 / 1.00
Formula slope, same intervals: 1.81 / 0.98
SiO2, HfO2 thickness, cell side: 2.0, 2.0, 1.0 nm
Cells per column n1, n2: 2, 2
Exponents alpha1, alpha2: 0.5, 0.6
Times tau1, tau2: 1.0e+09, 1.0e+02 s
Area: 1.0 um2; columns N: 1.0e+06
Plateau slopes, early / late: 2.20 / 1.00
63.2 % life: 1036.2 s; local slope: 1.085
Defects per cell there, x1, x2: 1.018e-03, 4.067
Cell occupancy there, 1, 2: 1.017e-03, 0.9829
Column probability there: 1.000e-06
0.01 % life: 4.648 s; local slope: 2.107
Defects per cell there, x1, x2: 6.818e-05, 0.1586
0.01 % life from tangent at 63.2 %: 0.212 s
True over tangent 0.01 % life: 21.9
Critical columns: 1.00e+07; area: 10.0 um2
Asymptote crossing: t = 100 s, weibit -2.303
Failure fraction at that weibit: 9.52 %
Curve minus crossing at tau2: -0.917; curve weibit: -3.220
x where g = 0.9, 0.5, 0.1: 0.207, 1.256, 3.615
Width of bend (g from 0.9 to 0.1): 2.07 decades of time
Area 0.01 um2: 63.2 % life 1.01e+05 s, slope 0.995
Area 1 um2: 63.2 % life 1036 s, slope 1.085
Area 10 um2: 63.2 % life 175.9 s, slope 1.549
Area 100 um2: 63.2 % life 46.02 s, slope 1.862
Area 10000 um2: 63.2 % life 4.648 s, slope 2.107
Bend weibit shift if tau1/tau2 grows tenfold: -2.303
Oxide voltage: 2.9 V; permittivities: 3.9, 20.0
SiO2 field, high-k intact / shorted: 12.13 / 14.50 MV/cm
Field acceleration (rough): 2.5 cm/MV
Rate gain at full shorting: 371
Layer-averaged voltage loss 10 %: 63.2 % life 716.9 s, slope 1.230
  largest slope 2.200; slope at 1e4 s 1.005
Layer-averaged voltage loss 100 %: 63.2 % life 120.1 s, slope 2.932
  largest slope 2.936; slope at 1e4 s 1.027
Diagonal links: 63.2 % life 111.2 s, slope 1.000
Diagonal links: 0.01 % life 0.235 s, slope 2.085
HfO2 defects halving high-k slope, columns: 1.26e+21 cm^-3
Same with diagonal links: 1.36e+20 cm^-3
As-grown HfO2 defects (rough): 1.0e+19 cm^-3
Slope at the 0.01 % life with them: 2.036
SiO2 field shift at characteristic life, 1 % of HfO2 defects charged: 0.308 MV/cm
HfO2 defect density at 63.2 % life: 4.07e+21 cm^-3
HfO2 formula units (rough): 2.78e+22 cm^-3
Defects per formula unit: 14.7 %
all assertions hold
```
